# Correction velocities for mixture-averaged diffusion, tested against Stefan-Maxwell fluxes

## A false source of mass

A gas-flow solver advances one mass balance per species,

$$\partial_t(\rho Y_i)+\partial_z(\rho Y_i v+j_i)=\omega_i ,$$

where $\rho$ is the mass density, $Y_i$ the mass fraction, $v$ the mass-average velocity, $j_i$ the diffusive mass flux and $\omega_i$ the chemical source. Summing over species, with $\sum_iY_i=1$ and $\sum_i\omega_i=0$, gives

$$\partial_t\rho+\partial_z(\rho v)=-\partial_z\sum_i j_i .$$

The right side must vanish. If an approximate diffusion law gives $\sum_i j_i\neq0$, the continuity equation gains a false local source or sink wherever that sum varies. The term is a divergence, so a conservative scheme in a closed domain still keeps the total mass; it moves mass falsely, or $v$ ceases to be the mass-average velocity. Where the wall flux is taken from the law and the sum is nonzero there, a false mass flow passes through the wall. In the silicon epitaxy example below, a standard mixture-averaged law, given the true gradients, yields a false flow at the wafer equal to 14% of the deposited silicon; its size and direction depend strongly on the rough diffusion coefficients.

A correction velocity removes this fault. How much of the flux error it removes is a separate question, and the Stefan-Maxwell equations answer it.

## The reference equations and their solution

Take an ideal gas at uniform pressure $p$ and temperature $T$, without body forces or thermal diffusion. Let $n=p/k_BT$ be the number density, $m_i$ the molecular masses, $X_i>0$ the mole fractions and $g_i=dX_i/dz$, so that $\sum_i g_i=0$. The velocity $V_i$ is measured relative to $v$. Hence $j_i=nm_iX_iV_i=\rho Y_iV_i$ and $\sum_iY_iV_i=0$. The algebra holds in any consistent units, atomic units included.

Species $i$ feels the partial-pressure force $-p\,g_i$ per volume and a friction force from each other species, proportional to their relative velocity. The binary coefficient $D_{ij}=D_{ji}$ sets its strength, $pX_iX_j(V_j-V_i)/D_{ij}$. Neglecting the inertia of the relative motion, the forces balance:

$$g_i=\sum_{j\ne i}\frac{X_iX_j}{D_{ij}}(V_j-V_i). \tag{1}$$

Only velocity differences appear, so (1) leaves a common shift free. The condition $\sum_iY_iV_i=0$ fixes it.

Write (1) as $LV=g$, with $L_{ij}=w_{ij}=X_iX_j/D_{ij}$ for $i\neq j$ and $L_{ii}=-\sum_{j\ne i}w_{ij}$. For any $a>0$, solve

$$(-L+a\,YY^{T})V=-g. \tag{2}$$

This matrix is positive definite, because pairing the terms $(i,j)$ and $(j,i)$ gives

$$v^T(-L)v=\sum_i\sum_{j\ne i}w_{ij}v_i(v_i-v_j)=\tfrac12\sum_i\sum_{j\neq i}w_{ij}(v_i-v_j)^2 .$$

This vanishes only if all $v_i$ equal one constant $c$, and then the added term is $ac^2>0$ unless $c=0$. Summing the rows of (2) removes $L$, whose columns sum to zero, and removes $g$. What remains is $a\,Y\cdot V=0$. The solution therefore obeys the constraint, and (2) reduces to $LV=g$. In floating point, take $a$ near the largest $|L_{ii}|$; a value many orders of magnitude away loses digits.

## Two averaging rules

To avoid a linear solve, suppose that all species other than $i$ share one velocity $U$. The mass constraint gives

$$Y_iV_i+(1-Y_i)U=0,\qquad U-V_i=-\frac{V_i}{1-Y_i}.$$

Inserting this in (1), with $S_i=\sum_{j\ne i}X_j/D_{ij}$, gives $g_i=-X_iV_iS_i/(1-Y_i)$, or

$$X_iV_i^*=-D_ig_i,\qquad D_i=\frac{1-Y_i}{S_i}\quad\text{(mass rule)}. \tag{3}$$

For two species the assumption is no restriction, and (3) is exact. For three or more, it cannot hold for every $i$ at once unless all velocities are equal, which means no diffusion. The sum of the fluxes is

$$\sum_ij_i^*=-n\sum_i m_iD_ig_i .$$

Since $\sum_ig_i=0$, this vanishes for every allowed gradient only if all products $m_iD_i$ are equal. For two species they are: with $\bar m=\sum_iX_im_i$, $D_1=Y_2D_{12}/X_2=m_2D_{12}/\bar m$, so $m_1D_1=m_1m_2D_{12}/\bar m=m_2D_2$.

The same argument in the frame of the molar-average velocity starts from $X_iV_i+(1-X_i)U=0$ and gives

$$D_i=\frac{1-X_i}{S_i}\quad\text{(molar rule)}. \tag{4}$$

For two species this is $D_{12}$, and the raw mass fluxes sum to $-nD_{12}(m_1-m_2)g_1$. That sum is nonzero for unequal masses because the velocities belong to another frame. A shift is then needed even where the velocity differences are exact.

## The correction and what it can repair

Add one velocity to all species:

$$V_i=V_i^*+V_c,\qquad V_c=-\sum_kY_kV_k^*. \tag{5}$$

Multiplying by $\rho Y_i$ gives the form to implement,

$$j_i=j_i^*-Y_i\sum_kj_k^* . \tag{6}$$

Summing (6) gives zero because $\sum_iY_i=1$. The procedure at a cell face is:

1. Interpolate $X_i$ to the face, compute $Y_i$ from these values, and form the $g_i$.
2. Compute $S_i$ and $D_i$, then $j_i^*=-nm_iD_ig_i$.
3. Sum the $j_i^*$ and apply (6), with the same face values $Y_i$.

Among all changes $\delta V_i$ that restore the constraint, the common one is the smallest in the mass-weighted sense. Any other has the form $\delta V_i=V_c+e_i$ with $\sum_iY_ie_i=0$, so the cross term drops out and $\sum_iY_i\delta V_i^2=V_c^2+\sum_iY_ie_i^2$.

A similar identity governs the error. Let $\epsilon_i=V_i^*-V_i^{SM}$, where SM marks the Stefan-Maxwell solution. Since $\sum_iY_iV_i^{SM}=0$, the mean error is $\bar\epsilon=\sum_iY_i\epsilon_i=-V_c$, and the corrected error is $\epsilon_i-\bar\epsilon$. Expanding the square gives

$$\sum_iY_i(\epsilon_i-\bar\epsilon)^2=\sum_iY_i\epsilon_i^2-V_c^2. \tag{7}$$

The correction never raises the mass-weighted mean-square velocity error, and lowers it by exactly $V_c^2$. It may still worsen a single species. A small leak also means a small improvement, whatever the size of the error.

If all $D_{ij}=D$, (1) becomes $g_i=(X_i/D)(\sum_jX_jV_j-V_i)$, so $V_i$ equals $-Dg_i/X_i$ plus a common velocity. The molar rule has $S_i=(1-X_i)/D$ and gives $V_i^*=-Dg_i/X_i$, so its corrected flux is exact. The mass rule multiplies this by $(1-Y_i)/(1-X_i)$, which differs between species when masses differ, and for three or more species a common shift cannot in general undo that.

## Silicon growth from trichlorosilane

Consider SiHCl$_3$ + H$_2$ → Si + 3 HCl at a wafer at 1400 K and 760 Torr, growing at 3 µm/min. Number SiHCl$_3$, HCl and H$_2$ as 1, 2 and 3. The gas at the wafer has $X=(0.03,0.03,0.94)$. Rough diffusion coefficients are $D_{12}=1.2$, $D_{13}=5.5$ and $D_{23}=9.0$ cm²/s. The heavy precursor has only 3% of the molecules but 58% of the mass: $Y=(0.576,0.155,0.269)$.

With $z$ pointing into the gas, the total molecular fluxes are $N=s(-1,3,-1)$, where $s=2.50\times10^{17}$ cm⁻² s⁻¹ is the silicon atom flux. Since $N_i=nX_i(V_i+v)$, the common $v$ cancels in $nX_iX_j(V_j-V_i)=X_iN_j-X_jN_i$, and (1) gives the gradients explicitly:

$$g_i=\sum_{j\neq i}\frac{X_iN_j-X_jN_i}{nD_{ij}} .$$

With $n=5.242\times10^{18}$ cm⁻³, $s/n=0.0477$ cm/s and

$$g_1=0.0477\left(\frac{0.09+0.03}{1.2}+\frac{-0.03+0.94}{5.5}\right)=0.0127\ \text{cm}^{-1}.$$

The first term, drag from the outgoing HCl, supplies 38% of the gradient. The others are $g_2=-0.0199$ and $g_3=0.0072$ cm⁻¹. All rules below receive these same gradients and fractions.

For the mass rule, $S_1=0.94/5.5+0.03/1.2=0.196$ s/cm², so $D_1=0.424/0.196=2.16$ cm²/s. The resulting fluxes, in µg cm⁻² s⁻¹, are:

| Law | SiHCl₃ | HCl | H₂ | Sum |
|---|---:|---:|---:|---:|
| Stefan-Maxwell | −49.5 | 47.2 | 2.3 | 0 |
| Mass, raw | −32.3 | 41.1 | −10.5 | −1.66 |
| Mass, corrected | −31.3 | 41.4 | −10.1 | 0 |
| Molar, raw | −73.8 | 47.2 | −0.9 | −27.5 |
| Molar, corrected | −58.0 | 51.5 | 6.5 | 0 |

The deposited silicon carries 11.65 µg cm⁻² s⁻¹, so the mass-rule leak is $1.66/11.65=14\%$ of it. This sum is a near cancellation of much larger fluxes. Lennard-Jones kinetic-theory estimates $D_{12},D_{13},D_{23}=0.99,5.07,9.95$ cm²/s turn it into 11% out of the wafer, and random changes of the three coefficients within ±20% move it between about 108% inward and 63% outward. The wrong sign of the hydrogen flux and the ranking of the two rules found below survive these changes. By (6), the correction changes the precursor flux by $+0.576\times1.657=0.95$. Conservation is restored, but the precursor error, relative to Stefan-Maxwell, goes from −35% to −37%, and the hydrogen flux keeps the wrong sign.

Identity (7) shows why so little is gained. Multiplied by $\rho^2$, its error measure is $\sum_i(\Delta j_i)^2/Y_i$, where $\Delta j_i$ is the flux error. For the mass rule it falls from about 1361 to 1358 (µg cm⁻² s⁻¹)², by the square of the leak. For the molar rule it falls from about 1068 to 313: the leak is larger, but most of the error was a common shift. The corrected precursor error is then +17%.

The leak is not peculiar to this gas. In 200 random five-species mixtures, with mass ratios up to 75 and $D_{ij}$ between 0.5 and 10 cm²/s, the median mass-rule value of $|\sum_i j_i^*|/\sum_i|j_i^*|$ was 22%; other random samples give 21–27%. This is a different measure from the 14% above: in it the epitaxy gas has only 2%.

The surface reaction offers a second diagnostic. The total mass flux of species $i$ is $m_iN_i=j_i-Y_ism_{Si}$, since the net mass flow into the wafer is the deposited silicon. Hence

$$-j_1=s(m_1-Y_1m_{Si}),\qquad j_2=s(3m_2+Y_2m_{Si}).$$

Either flux yields a growth rate. The corrected mass rule gives 1.9 µm/min from SiHCl$_3$ and 2.6 from HCl; the corrected molar rule gives 3.5 and 3.3. The imposed rate is 3.0. Zero total diffusive mass flux does not guarantee the reaction's stoichiometry.

## Error in the dilute limit

Set $X_1=X_2=x$ and $X_3=1-2x$, keep the flux ratios $-1:3:-1$, and measure velocities in units of $s/n$. Let $M_i=m_i/m_3$, so $M_1=67.2$ and $M_2=18.1$, and let $r=D_{13}/D_{12}=4.58$. Assume $M_1x\ll1$.

The species velocities in the wafer frame are $-1/x$, $3/x$ and, to leading order, $-1$. Their mass average is $-M_1+3M_2-1$. Subtracting it gives the true precursor velocity,

$$V_1=-\frac1x+M_1-3M_2+1 .$$

For the averaged rules, the surface balance gives $g_1=4x/D_{12}+(1-3x)/D_{13}$, while $S_1=(1-2x)/D_{13}+x/D_{12}$. Therefore

$$\frac{g_1}{S_1}=\frac{1-3x+4rx}{1-2x+rx}=1+(3r-1)x+O(x^2).$$

Write the factor in $D_1$ as $1-\alpha x$, with $\alpha=1$ for the molar rule and $\alpha=M_1$ for the mass rule. Then

$$V_1^*=-\frac1x+\alpha+1-3r .$$

For the carrier, $g_3=-(g_1+g_2)=-1/D_{13}+3/D_{23}$ to leading order, and $S_3=x(1/D_{13}+1/D_{23})$. The factor in $D_3$ is $\beta x$, with $\beta=2$ (molar) or $\beta=M_1+M_2$ (mass). Thus

$$V_3^*=\beta\kappa,\qquad \kappa=\frac{1/D_{13}-3/D_{23}}{1/D_{13}+1/D_{23}}=-0.517 .$$

With $V_2^*=3/x$ to leading order, $V_c=M_1-3M_2-\beta\kappa$. The corrected velocity minus the true one is $\alpha-3r-\beta\kappa$. Dividing by the leading true value $-1/x$ gives the relative error

$$\frac{\Delta j_1}{j_1}=x\,(3r-\alpha+\beta\kappa)+O(x^2). \tag{8}$$

For the molar rule the bracket is $13.75-1-1.03\approx11.7$, dominated by drag between SiHCl$_3$ and HCl. For the mass rule it is $13.75-67.18-44.10\approx-97.5$, dominated by mass ratios. Here "dilute" must mean dilute in mass, a much stricter condition for heavy molecules in hydrogen.

The directly computed slopes agree: 11.7 and −97.5. At $x=0.0003$ the errors are 0.35% and −2.8%; at 0.003 they are 3.1% and −20%. At 0.03 the linear law fails, since $M_1x=2$.

Equation (8) also says that, for the mass rule, the error from SiHCl$_3$–HCl drag and the error from the mass ratios have opposite signs. The same happens at $x=0.03$: with the SiHCl$_3$–HCl drag removed and gradients recomputed for the same surface fluxes, the molar-rule error shrinks from 17% to −4%, while the mass-rule error grows from −37% to −47%.

## Limits of the example

Atmospheric-pressure epitaxy from a few percent of trichlorosilane in hydrogen, near 1400 K and at a few µm/min, is a real process, and the parameters are rough values for that regime. One assumption that clearly fails there is uniform temperature. With an assumed gradient of 500 K/cm and a thermal diffusion factor of one for the SiHCl$_3$–H$_2$ pair, thermal diffusion alone would separate these two gases at $5.5\times500/1400=1.96$ cm/s. This is a speed relative to hydrogen. The ratio 1.40 in the output divides it by the precursor's speed relative to the mass average, so it shows only that the effect is not small. Heavy molecules in a light gas usually drift toward the cold side, here away from the wafer. In (1), the effect opposes the precursor gradient by $X_1X_3\times500/1400=0.0101$ cm⁻¹, compared with $g_1=0.0127$ cm⁻¹. At fixed surface fluxes, the precursor gradient would then have to be about 1.8 times as steep, on this rough estimate. The example therefore compares laws for ordinary diffusion and does not predict a reactor's growth rate.

Other simplifications can be judged by similar rough estimates. With an assumed power law $T^{1.7}$, $D_{ij}$ falls by a factor of 2.1 from 1400 to 900 K, so a full layer needs local coefficients. The mean free path is below 1 µm (the 0.4 µm in the output is only the rough estimate $3D_{13}/\bar c_{\mathrm{H_2}}$, with $\bar c_{\mathrm{H_2}}$ the mean thermal speed of hydrogen), far below an assumed layer thickness of 1 cm, so a continuum description is justified. Chlorosilane may also convert to SiCl$_2$ in the hot gas. With that precursor, the same fractions and the same $D_{ij}$, the corrected errors are −30% for the mass rule and +15% for the molar rule.

For this composition and these gradients, the corrected molar rule is the better of the two approximations, but its 17% error in precursor flux remains. A solver that imposes the surface fluxes $N$ and lets the gradients adjust sees larger errors. The corrected molar rule then needs 0.77 times the Stefan-Maxwell precursor gradient and the corrected mass rule 1.72 times. Across an isothermal 1 cm layer with fixed outer composition and fixed precursor fraction at the wafer, the growth rate is off by about +36% and −43%. Where that is too large, solving (2) removes the averaging error at the cost of one small linear system per face. The system must contain only species with $X_i>0$, since an absent species makes the matrix singular. If its gradient is also zero, its flux is zero and it can be left out. The numerical output below gives most of the values with more digits.

## Table of computed values

```
T = 1400 K, pressure = 760 Torr, n = 5.242e+18 cm^-3
imposed growth = 3.00 um/min, Si density = 2.33 g/cm3
Si atom flux = 2.498e+17 cm^-2 s^-1
D SiHCl3-HCl, SiHCl3-H2, HCl-H2 = 1.2, 5.5, 9.0 cm2/s
species: weight (u), X, Y, dX/dz (1/cm)
  SiHCl3   135.443  0.030  0.5762   0.012650
  HCl       36.458  0.030  0.1551  -0.019856
  H2         2.016  0.940  0.2687   0.007206
share of SiHCl3 gradient due to HCl drag = 37.7 %
averaged coefficients (cm2/s): SiHCl3, HCl, H2
  mass       2.163     6.527    83.214
  molar      4.951     7.494     6.828
mass fluxes (ug cm^-2 s^-1): SiHCl3, HCl, H2, sum
  Stefan-Maxwell      -49.471   47.177    2.294    0.000
  mass raw            -32.264   41.130  -10.523   -1.657
  mass corrected      -31.309   41.387  -10.077    0.000
  molar raw           -73.844   47.220   -0.863  -27.488
  molar corrected     -58.006   51.483    6.523    0.000
common velocity V_c and SiHCl3 velocity (cm/s)
  mass   V_c = 0.0270
  molar  V_c = 0.4478
  Stefan-Maxwell V(SiHCl3) = -1.3987
deposited Si mass flux = 11.650 ug cm^-2 s^-1
mass-rule leak / deposited Si = 14.2 %
SiHCl3 flux error (%): raw, corrected
  mass      -34.8    -36.7
  molar      49.3     17.3
implied growth (um/min): from SiHCl3, from HCl
  mass      1.899    2.632
  molar     3.518    3.274
corrected SiHCl3 error (%) on dilution: X, mass, molar
   0.0300   -36.71    17.25
   0.0030   -20.22     3.09
   0.0003    -2.81     0.35
dilute error / X: mass -97.5, molar 11.7
error without SiHCl3-HCl drag: mass -47.4 %, molar -4.0 %
median relative leak, 200 random 5-species gases = 22.4 %
neglected: assumed thermal factor 1.0, dT/dz 500 K/cm
  thermal diffusion speed = 1.96 cm/s, ratio to V(SiHCl3) = 1.40
  D ratio, 1400 K to 900 K = 2.12
  mean free path = 430 nm, layer = 1 cm
  error if precursor is SiCl2: mass -29.6 %, molar 15.2 %
```
